# Subthreshold swing of a Ge pMOS transistor and the $(kT/q)\ln 10$ limit

The subthreshold swing $S$ is the change of gate voltage that changes the drain current by one decade below threshold. This tutorial derives $S$ for a p-channel transistor on n-type germanium with a GeO₂/Al₂O₃ gate stack. The derivation has three parts: how the gate voltage sets the band bending, how the band bending sets the current, and how the two slopes combine.

## 1. Conventions and premises

Voltages are measured from the grounded n-type body, and the source is also grounded. The drain is at $-V_D$ with $V_D>0$. The depth $x$ runs from the oxide interface into the body, and $y$ runs along the channel from source ($y=0$) to drain ($y=L$). The channel width is $Z$. Charges and capacitances are per unit area.

A p-channel device turns on when its gate goes negative, so positive quantities are defined for that direction:

- $\varphi(x)=-\psi(x)$ is the upward band bending in volts, where $\psi$ is the electrostatic potential relative to the deep body. Its surface value is $\varphi_s>0$.
- $v=V_{FB}-V_G$ is the gate drive measured from the flat-band voltage $V_{FB}$.
- $I$ is the magnitude of the drain current.
- $U=kT/q$ is the thermal voltage.

The swing is then positive:

$$S=-\frac{dV_G}{d\log_{10}I}=\frac{dv}{d\log_{10}I}.\tag{1}$$

The derivative is taken at fixed $V_D$ and $T$. The premises are:

1. The channel is long, so that the potential at each $y$ follows from a one-dimensional problem in $x$.
2. The donor density $N_D$ is uniform. The body is depleted of electrons from $x=0$ to $x=W_d$ and neutral beyond (depletion approximation).
3. The device is in weak inversion: the hole charge is left out of the electrostatics. Section 5 derives the condition for this.
4. Holes obey Boltzmann statistics, with density $p_0$ in the deep body at equilibrium, and quantum confinement is left out.
5. Charges in the stack and at its interfaces do not change with gate voltage. They enter $V_{FB}$ as a constant.
6. The hole mobility $\mu$ is constant. The drain current is the channel hole current, without leakage, generation or recombination.

## 2. The gate stack as one capacitor

Let the GeO₂ and Al₂O₃ layers have thicknesses $t_1,t_2$ and permittivities $\varepsilon_1,\varepsilon_2$. When the gate voltage changes, the displacement changes by the same amount $\delta D$ in both layers, because the charge at their common interface is fixed. The field changes are $\delta D/\varepsilon_1$ and $\delta D/\varepsilon_2$, so the voltage across the stack changes by

$$\delta V_{ox}=\delta D\left(\frac{t_1}{\varepsilon_1}+\frac{t_2}{\varepsilon_2}\right).$$

The stack capacitance $C_{ox}=\delta D/\delta V_{ox}$ therefore satisfies

$$\frac{1}{C_{ox}}=\frac{t_1}{\varepsilon_1}+\frac{t_2}{\varepsilon_2}=\frac{\mathrm{EOT}}{\varepsilon_{ref}}.\tag{2}$$

The last equality defines the equivalent oxide thickness EOT: the thickness of a single layer of reference permittivity $\varepsilon_{ref}$ that has the same capacitance. Once EOT is given, the separate layer thicknesses are not needed.

## 3. From gate voltage to band bending

**Depletion layer.** The ionised donors give a charge density $+qN_D$ for $0<x<W_d$. Poisson's equation $\psi''=-qN_D/\varepsilon_s$ becomes, with $\varphi=-\psi$,

$$\frac{d^2\varphi}{dx^2}=\frac{qN_D}{\varepsilon_s}.$$

Both $\varphi$ and $d\varphi/dx$ vanish at $x=W_d$, where the neutral body begins. The first integration gives

$$-\frac{d\varphi}{dx}=\frac{qN_D}{\varepsilon_s}(W_d-x),$$

and the second gives

$$\varphi(x)=\frac{qN_D}{2\varepsilon_s}(W_d-x)^2=\varphi_s\left(1-\frac{x}{W_d}\right)^2.\tag{3}$$

At $x=0$ this yields the depletion width

$$W_d=\sqrt{\frac{2\varepsilon_s\varphi_s}{qN_D}}\tag{4}$$

and the magnitude of the surface field

$$F_s=\frac{qN_DW_d}{\varepsilon_s}=\frac{2\varphi_s}{W_d}.\tag{5}$$

**Depletion capacitance.** The depletion charge is

$$Q_d=qN_DW_d=\sqrt{2\varepsilon_sqN_D\varphi_s}.$$

Its derivative with respect to the band bending is

$$C_d=\frac{dQ_d}{d\varphi_s}=\sqrt{\frac{\varepsilon_sqN_D}{2\varphi_s}}=\frac{\varepsilon_s}{W_d}.\tag{6}$$

**Voltage balance.** Relative to flat band, the charge $+Q_d$ in the semiconductor is matched by $-Q_d$ on the gate. The surface potential lies $\varphi_s$ below the body, and the gate lies a further $Q_d/C_{ox}$ lower. Hence

$$v=\varphi_s+\frac{Q_d(\varphi_s)}{C_{ox}}.\tag{7}$$

Differentiation gives

$$\frac{dv}{d\varphi_s}=1+\frac{C_d}{C_{ox}},\qquad \frac{d\varphi_s}{dv}=\frac{C_{ox}}{C_{ox}+C_d}.\tag{8}$$

This is a capacitive divider: the band bending receives the fraction $C_{ox}/(C_{ox}+C_d)$ of a small gate-voltage change.

Equation (7) can also be solved for the band bending. With $\gamma=\sqrt{2\varepsilon_sqN_D}/C_{ox}$ it reads $v=\varphi_s+\gamma\sqrt{\varphi_s}$, a quadratic equation for $\sqrt{\varphi_s}$. Its positive root gives

$$\varphi_s=\left(\sqrt{v+\frac{\gamma^2}{4}}-\frac{\gamma}{2}\right)^2.\tag{9}$$

Neither (7) nor (9) contains $y$. In weak inversion the band bending is therefore the same at all points along the channel.

## 4. From band bending to drain current

**Hole density.** Let $V(y)$ describe the rise of the hole quasi-Fermi level, $E_{Fp}(y)=E_F+qV(y)$, where $E_F$ is the Fermi level of the body. It runs from $V=0$ at the source to $V=V_D$ at the drain. Boltzmann statistics give

$$p(x,y)=p_0\exp\frac{\varphi(x)-V(y)}{U}.\tag{10}$$

**Hole charge.** Expanding the parabola (3) from the surface gives

$$\varphi(x)=\varphi_s-F_sx+\varphi_s\frac{x^2}{W_d^2}.$$

With the first two terms, the hole density falls as $e^{-F_sx/U}$, so the hole layer has the thickness

$$\lambda=\frac{U}{F_s}=W_d\,\frac{U}{2\varphi_s}.\tag{11}$$

At $x=\lambda$ the omitted quadratic term, divided by $U$, equals $U/(4\varphi_s)$. The linear form is thus a premise for $\varphi_s\gg U$. Under the same condition the integral over the layer may be extended to infinity, since the added part is the fraction $e^{-2\varphi_s/U}$ of the result. The hole charge at the position with quasi-Fermi shift $V$ is

$$Q_p(V)=qp_0e^{(\varphi_s-V)/U}\int_0^\infty e^{-F_sx/U}dx=qp_0\frac{U}{F_s}\,e^{(\varphi_s-V)/U}.\tag{12}$$

**Current.** The hole current density is $\mu p\,dE_{Fp}/dy=q\mu p\,dV/dy$. Integration over depth and width gives

$$I=Z\mu Q_p(V)\frac{dV}{dy}.$$

By premise 6 the current is the same at each $y$. Integrating from source to drain therefore gives

$$I=\frac{Z\mu}{L}\int_0^{V_D}Q_p(V)\,dV=\frac{Z\mu}{L}\,U\,Q_p(0)\left(1-e^{-V_D/U}\right).\tag{13}$$

**Slope of the logarithm.** At fixed $V_D$ and $T$, the gate acts on $I$ through $Q_p(0)$. By (4) and (5), $F_s$ is proportional to $\sqrt{\varphi_s}$, so

$$\ln I=\text{const}+\frac{\varphi_s}{U}-\frac12\ln\varphi_s,$$

$$\frac{d\ln I}{d\varphi_s}=\frac1U\left(1-\frac{U}{2\varphi_s}\right).\tag{14}$$

The first term is the Boltzmann factor. The second arises because a larger surface field makes the hole layer thinner.

## 5. When the hole charge may be left out

The hole charge would add a capacitance $C_p=dQ_p(0)/d\varphi_s$ in parallel with $C_d$. From (12) and (14),

$$C_p=\frac{Q_p(0)}{U}\left(1-\frac{U}{2\varphi_s}\right)=\frac{qp_s}{F_s}\left(1-\frac{U}{2\varphi_s}\right),$$

where $p_s=p_0e^{\varphi_s/U}$ is the surface hole density at the source. Equations (5) and (6) give $C_d=qN_D/F_s$. The ratio is

$$\frac{C_p}{C_d}=\frac{p_s}{N_D}\left(1-\frac{U}{2\varphi_s}\right).\tag{15}$$

Premise 3 therefore requires $p_s\ll N_D$. Since $Q_p$ decreases from source to drain, the condition at the source covers the whole channel.

## 6. The subthreshold swing

Because $\ln I=\ln 10\,\log_{10}I$, the chain rule applied to (1) gives

$$S=\ln10\;\frac{dv/d\varphi_s}{d\ln I/d\varphi_s}.$$

Inserting (8) and (14) gives

$$S=\frac{kT}{q}\ln10\;\frac{1+C_d/C_{ox}}{1-U/(2\varphi_s)}.\tag{16}$$

The numerator describes the division of the gate voltage, and the denominator describes the changing thickness of the hole layer. If this thickness is held fixed, which means dropping $U/(2\varphi_s)$ against 1, the capacitive-divider formula follows:

$$\boxed{S_0=\frac{kT}{q}\ln10\left(1+\frac{C_d}{C_{ox}}\right)=\frac{kT}{q}\ln10\left(1+\frac{\varepsilon_s}{\varepsilon_{ref}}\frac{\mathrm{EOT}}{W_d}\right)}\tag{17}$$

The second form uses (2) and (6). For a single oxide layer of thickness $t_{ox}$ and permittivity $\varepsilon_{ox}$, the ratio $\mathrm{EOT}/\varepsilon_{ref}$ is $t_{ox}/\varepsilon_{ox}$.

**The limit.** Both capacitances are positive, so the bracket in (17) exceeds 1. For $\varphi_s>U/2$ the denominator in (16) lies between 0 and 1. Together these give

$$S>S_0>\frac{kT}{q}\ln10.\tag{18}$$

At 300 K the bound is 59.5 mV/decade. It is proportional to the absolute temperature and contains no material parameter. The divider swing $S_0$ approaches it as $C_d/C_{ox}\to0$, for instance as EOT tends to zero at fixed $W_d$.

**Design dependence.** Equation (17) shows what controls the excess of $S_0$ over the limit:

- At fixed $N_D$ and $\varphi_s$, the excess is proportional to EOT. Halving EOT halves it.
- At fixed EOT and $\varphi_s$, the excess is proportional to $\sqrt{N_D}$, because $W_d\propto1/\sqrt{N_D}$. Increasing the doping fourfold doubles it.

## 7. Numerical illustration: EOT of 1.5 nm on germanium

The device is a model transistor at 300 K with the following inputs:

| Quantity | Value | Origin |
|---|---|---|
| EOT of the GeO₂/Al₂O₃ stack | 1.5 nm | given |
| Relative permittivity of Ge, $\varepsilon_s/\varepsilon_0$ | 16.2 | compiled value at 300 K, Ioffe Institute |
| Reference relative permittivity, $\varepsilon_{ref}/\varepsilon_0$ | 3.9 | assumed for the EOT definition |
| Donor density $N_D$ | 10¹⁷ cm⁻³ | assumed |
| Deep-body hole density $p_0$ | 4 × 10⁹ cm⁻³ | assumed |
| Surface band bending $\varphi_s$ | 0.3 V | assumed operating point |

**Step 1: check weak inversion.** The thermal voltage is $U=$ 25.9 mV. The surface hole density relative to the doping is $p_s/N_D=$ 0.00438. This is below one hundredth, and by (15) so is $C_p/C_d$.

**Step 2: find the capacitances.** Equation (4) gives $W_d=$ 73.3 nm, and (11) gives a hole layer of thickness $\lambda=$ 3.16 nm. The capacitances are $C_d=$ 0.00196 F/m² and $C_{ox}=$ 0.0230 F/m². Their ratio is $C_d/C_{ox}=$ 0.0850. By (7), the operating point lies at a gate drive of $v=$ 0.351 V from flat band.

**Step 3: find the swing.** The results are:

| Expression | Swing (mV/decade) |
|---|---|
| Limit $(kT/q)\ln10$ | 59.5 |
| Capacitive divider, (17) | 64.6 |
| With changing hole-layer thickness, (16) | 67.5 |

**Step 4: check the linearised potential.** With the full parabola (3), the hole charge at the source is

$$Q_p(0)=qp_0W_d\int_0^1e^{\varphi_ss^2/U}\,ds,\qquad s=1-\frac{x}{W_d}.$$

Evaluating this integral at gate voltages 1 mV on either side of the operating point, with $\varphi_s$ from (7), gives a swing of 67.9 mV/decade. This agrees with (16) within 1 percent.

For this model device the capacitive divider thus gives $S_0=$ 64.6 mV/decade, and including the changing thickness of the hole layer gives $S=$ 67.5 mV/decade. Both lie above the thermal limit of 59.5 mV/decade.